# Vibrational density of a silica network from damped stochastic Chebyshev moments: test program

```python
"""Vibrational density of a silica network by stochastic Chebyshev moments.

Result under test, for large N, smooth g and w not close to W:
with N Jackson-damped moments and R random sign vectors,
  width              s(w) = pi*sqrt(W^2 - w^2) / (2*(N+1))
  relative variance  2*kappa / (R * n_dof * g(w) * s(w))
w: frequency (cm^-1), W: upper bound of the spectrum, g: density normalised
to one, n_dof: number of degrees of freedom, kappa: number of the kernel.
The matrix is D (eigenvalues w^2), scaled to X = 2 D/W^2 - 1 = cos(theta).
A small network is diagonalised fully; a large one is only sampled.
"""
import numpy as np
import scipy.sparse as sp
from scipy import constants as const
from scipy.linalg import eigh, eigvalsh, eigh_tridiagonal
from scipy.optimize import minimize, brentq
from scipy.sparse.linalg import eigsh

BOND = 0.161                                   # Si-O length, nm
ANGLE = 147.0                                  # Si-O-Si angle, degrees
K_STRETCH, K_TETRA, K_BRIDGE = 450.0, 40.0, 10.0   # N/m
MASS_SI, MASS_O = 28.086, 15.999               # atomic mass units
AMU = const.atomic_mass
WAVENUMBER = 2 * np.pi * const.c * 100         # rad/s per cm^-1
TEMPERATURE = 300.0


class Network:
    """Energy: K_STRETCH/2 (r-r0)^2 + K_bend BOND^2/2 (cos - cos0)^2."""

    def __init__(self, cells, angle, seed):
        rng = np.random.default_rng(seed)
        half = np.radians(angle) / 2
        self.lattice = 8 * BOND * np.sin(half) / np.sqrt(3)
        grid = np.indices((cells,) * 3).reshape(3, -1).T
        fcc = np.array([[0, 0, 0], [0, 1, 1], [1, 0, 1], [1, 1, 0]])
        site = (2 * grid[:, None] + fcc).reshape(-1, 3)
        n_a = len(site)
        lookup = np.full((2 * cells,) * 3, -1)
        lookup[tuple(site.T)] = np.arange(n_a)
        dirs = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
        other = (site[:, None] + (dirs - 1) // 2) % (2 * cells)
        partner = lookup[other[..., 0], other[..., 1], other[..., 2]].ravel()
        axis = np.tile(dirs / np.sqrt(3), (n_a, 1))
        perp = rng.normal(size=axis.shape)
        perp -= np.sum(perp * axis, axis=1)[:, None] * axis
        perp /= np.linalg.norm(perp, axis=1)[:, None]
        along, aside = BOND * np.sin(half), BOND * np.cos(half)
        # vectors from each Si to the shared O, two per bridge
        self.d = np.stack([along * axis + aside * perp,
                           -along * axis + aside * perp], 1).reshape(-1, 3)
        n_si, n_o = 2 * n_a, 4 * n_a
        self.n_atoms, n_b = n_si + n_o, 2 * n_o
        si = np.stack([np.repeat(np.arange(n_a), 4), n_a + partner], 1).ravel()
        ox = n_si + np.repeat(np.arange(n_o), 2)
        rows = np.arange(n_b)
        self.inc = sp.csr_matrix(
            (np.r_[np.ones(n_b), -np.ones(n_b)],
             (np.r_[rows, rows], np.r_[ox, si])), shape=(n_b, self.n_atoms))
        order = np.argsort(si, kind="stable").reshape(-1, 4)
        i, j = np.triu_indices(4, 1)
        self.p = np.r_[order[:, i].ravel(), np.arange(0, n_b, 2)]
        self.q = np.r_[order[:, j].ravel(), np.arange(1, n_b, 2)]
        self.n_tetra = 6 * n_si
        n_ang = len(self.p)
        self.k_bend = np.full(n_ang, K_BRIDGE * BOND**2)
        self.k_bend[:self.n_tetra] = K_TETRA * BOND**2
        cos_target = np.full(n_ang, np.cos(np.radians(angle)))
        cos_target[:self.n_tetra] = -1 / 3
        self.target = (np.full(n_b, BOND), cos_target)
        one, ar = np.ones(n_ang), np.arange(n_ang)
        self.sel_p = sp.csr_matrix((one, (self.p, ar)), shape=(n_b, n_ang))
        self.sel_q = sp.csr_matrix((one, (self.q, ar)), shape=(n_b, n_ang))
        self.inc_t = self.inc.T.tocsr()
        mass = np.r_[np.full(n_si, MASS_SI), np.full(n_o, MASS_O)]
        # weight that turns N/m into (cm^-1)^2
        self.weight = np.repeat(1 / np.sqrt(mass * AMU) / WAVENUMBER, 3)
        fit = minimize(self.energy, np.zeros(3 * self.n_atoms),
                       args=(self.target,), jac=True, method="L-BFGS-B",
                       options=dict(maxiter=150))
        self.d = self.d + self.inc @ fit.x.reshape(-1, 3)
        r, _, c, _, _ = self.measure(self.d)
        self.rest = (r, c)

    def measure(self, d):
        r = np.linalg.norm(d, axis=1)
        n = d / r[:, None]
        n_p, n_q = n[self.p], n[self.q]
        c = np.sum(n_p * n_q, axis=1)
        grad_p = (n_q - c[:, None] * n_p) / r[self.p][:, None]
        grad_q = (n_p - c[:, None] * n_q) / r[self.q][:, None]
        return r, n, c, grad_p, grad_q

    def energy(self, u, rest):
        d = self.d + self.inc @ u.reshape(-1, 3)
        r, n, c, grad_p, grad_q = self.measure(d)
        dr, dc = r - rest[0], c - rest[1]
        value = 0.5 * K_STRETCH * dr @ dr + 0.5 * np.sum(self.k_bend * dc**2)
        force = (self.k_bend * dc)[:, None]
        g = K_STRETCH * dr[:, None] * n
        g = g + self.sel_p @ (force * grad_p) + self.sel_q @ (force * grad_q)
        return value, (self.inc_t @ g).ravel()

    def matrix(self):
        r, n, c, grad_p, grad_q = self.measure(self.d)
        n_b, n_ang = len(r), len(c)
        xyz = np.arange(3)
        row_b = np.repeat(np.arange(n_b), 3)
        row_a = np.repeat(n_b + np.arange(n_ang), 3)
        cols = [(3 * b[:, None] + xyz).ravel()
                for b in (np.arange(n_b), self.p, self.q)]
        jac = sp.csr_matrix(
            (np.r_[n.ravel(), grad_p.ravel(), grad_q.ravel()],
             (np.r_[row_b, row_a, row_a], np.concatenate(cols))),
            shape=(n_b + n_ang, 3 * n_b))
        jac = jac @ sp.kron(self.inc, sp.identity(3), format="csr")
        root_k = np.sqrt(np.r_[np.full(n_b, K_STRETCH), self.k_bend])
        jac = sp.diags(root_k) @ jac @ sp.diags(self.weight)
        return (jac.T @ jac).tocsr()


def jackson(n_mom):
    n, q = np.arange(n_mom), np.pi / (n_mom + 1)
    return ((n_mom - n + 1) * np.cos(n * q)
            + np.sin(n * q) / np.tan(q)) / (n_mom + 1)


def sampled_moments(x_mat, n_mom, n_vec, rng):
    """Moments of each random sign vector; two per matrix product."""
    dim = x_mat.shape[0]
    t0 = rng.choice([-1.0, 1.0], size=(dim, n_vec))
    start = t0.copy()
    twice = 2 * x_mat
    t1 = x_mat @ t0
    mu = np.empty((n_mom, n_vec))
    mu[0] = 1.0
    mu[1] = np.einsum("ij,ij->j", t0, t1) / dim
    for k in range(1, n_mom // 2):
        mu[2 * k] = 2 * np.einsum("ij,ij->j", t1, t1) / dim - mu[0]
        t2 = twice @ t1
        t2 -= t0
        mu[2 * k + 1] = 2 * np.einsum("ij,ij->j", t2, t1) / dim - mu[1]
        t0, t1 = t1, t2
    return mu, start


def density(damped, w, top):
    theta = 2 * np.arccos(w / top)
    basis = 2 * np.cos(np.outer(theta, np.arange(len(damped))))
    basis[:, 0] = 1.0
    factor = 2 / (np.pi * np.sqrt(top**2 - w**2))
    return (factor * (basis @ damped).T).T


def cumulative(damped, w, top):
    theta = 2 * np.arccos(w / top)
    n = np.arange(1, len(damped))
    return 1 - (theta + 2 * (np.sin(np.outer(theta, n)) / n) @ damped[1:]) / np.pi


def heat_factor(w):
    h = const.h * const.c * 100 * w / (2 * const.k * TEMPERATURE)
    h = np.maximum(h, 1e-8)
    return (h / np.sinh(h))**2


# ---------------------------------------------------------------- networks
N_MOM, N_VEC, N_TEST = 400, 8, 100
rng = np.random.default_rng(20)
small, large = Network(3, ANGLE, 1), Network(8, ANGLE, 2)
d_small, d_large = small.matrix(), large.matrix()
dim_s, dim_l = d_small.shape[0], d_large.shape[0]
lam, vec = eigh(d_small.toarray())
levels = np.sqrt(np.maximum(lam, 0))
assert levels[2] < 0.1 and levels[3] > 1.0     # only three translations
lam_top = eigsh(d_large, k=1, which="LA", tol=1e-3, v0=rng.normal(size=dim_l),
                return_eigenvectors=False)[0]
top = np.sqrt(1.02 * max(lam_top, lam[-1]))
row_bound = np.sqrt(abs(d_large).sum(axis=1).max())
assert row_bound**2 >= lam_top

# force constants against second differences of the nonlinear energy;
# the same differences with the original targets show the frozen-in stress
stress_shift = []
for k in range(60, dim_s, 90):
    u = small.weight * vec[:, k]
    h = 1e-5 / np.abs(u).max()
    curv = []
    for rest in (small.rest, small.target):
        e0 = small.energy(0 * u, rest)[0]
        curv.append((small.energy(h * u, rest)[0]
                     + small.energy(-h * u, rest)[0] - 2 * e0) / h**2)
    assert abs(curv[0] / lam[k] - 1) < 1e-3
    stress_shift.append((curv[1] - lam[k]) / (2 * levels[k]))
stress_rms = np.sqrt(np.mean(np.square(stress_shift)))

# ---------------------------------------------------------------- kernel
damp = jackson(N_MOM)
_, best = eigh_tridiagonal(np.zeros(N_MOM), np.full(N_MOM - 1, 0.5),
                           select="i", select_range=(N_MOM - 1, N_MOM - 1))
best = best[:, 0]
assert np.allclose(np.correlate(best, best, "full")[N_MOM - 1:], damp, atol=1e-8)
n_idx = np.arange(N_MOM)
sigma_theta = np.pi / (N_MOM + 1)


def width(w, n_mom=N_MOM):
    return np.pi * np.sqrt(np.maximum(top**2 - w**2, 0)) / (2 * (n_mom + 1))


mid = (np.arange(4000) + 0.5) * np.pi / 4000
cos_mid = 2 * np.cos(np.outer(mid, n_idx))
cos_mid[:, 0] = 1.0
width_ratio = []
for w0 in (100.0, 450.0, 800.0):
    line = cos_mid @ (damp * np.cos(n_idx * 2 * np.arccos(w0 / top))) / 4000
    rms = np.sqrt(np.sum(line * (top * np.cos(mid / 2) - w0)**2))
    width_ratio.append(rms / width(w0))
# kernel tails correct the law in relative order 1/N, a few times over
assert np.allclose(width_ratio, 1, atol=0.04)
kappa = sigma_theta * (1 + 2 * np.sum(damp[1:]**2)) / (2 * np.pi)


def peak(t):
    return 1 + 2 * np.sum(damp[1:] * np.cos(n_idx[1:] * t))


fwhm = 2 * brentq(lambda t: peak(t) - peak(0) / 2, 0, 3 * sigma_theta) / sigma_theta

# ------------------------------------------- small network: exact comparison
theta_k = np.arccos(np.clip(2 * lam / top**2 - 1, -1, 1))
cheb_k = np.cos(np.outer(n_idx, theta_k))
mu_exact = cheb_k.mean(axis=1)
x_small = (2 / top**2 * d_small - sp.identity(dim_s)).tocsr()
mu_s, start = sampled_moments(x_small, N_MOM, N_TEST, rng)
overlap = (vec.T @ start[:, 0])**2 / dim_s
assert np.allclose(cheb_k @ overlap, mu_s[:, 0], atol=1e-8)

w_all = np.arange(10.0, top - 5, 5.0)
g_exact_all = density(damp * mu_exact, w_all, top)
raw_min = density(mu_exact, w_all, top).min()
assert g_exact_all.min() > -1e-12 and raw_min < 0
keep = (g_exact_all > 0.2 / top) & (w_all > 30) & (w_all < top - 30)
w_grid, g_exact = w_all[keep], g_exact_all[keep]
kern = density(damp[:, None] * cheb_k, w_grid, top)
diag = (vec**2) @ kern.T
var_exact = 2 * (np.sum(kern**2, axis=1) - np.sum(diag**2, axis=0)) / dim_s**2
g_samples = density(damp[:, None] * mu_s, w_grid, top)
var_ratio_s = np.mean(g_samples.var(axis=1, ddof=1) / var_exact)
z_rms = np.sqrt(np.mean((g_samples.mean(axis=1) - g_exact)**2
                        / (var_exact / N_TEST)))
# finite number of vectors and of independent frequencies: a few per cent
assert abs(var_ratio_s - 1) < 0.15
assert 0.6 < z_rms < 1.5

fine = (np.arange(3000) + 0.5) * top / 3000
stairs = np.searchsorted(levels, fine, side="right") / dim_s
smoothing = []
for n_mom in (100, 200, 400):
    f_n = cumulative(jackson(n_mom) * mu_exact[:n_mom], fine, top)
    distance = np.sum(np.abs(f_n - stairs)) * top / 3000
    mean_width = np.mean(width(levels, n_mom))
    assert distance < 1.05 * mean_width
    smoothing.append((n_mom, distance, mean_width))

# ---------------------------------------------------------- large network
x_large = (2 / top**2 * d_large - sp.identity(dim_l)).tocsr()
mu_l, _ = sampled_moments(x_large, N_MOM, N_VEC, rng)
assert np.abs(mu_l).max() < 1 + 1e-9           # spectrum inside the bound
x_diag = x_large.diagonal()
square = x_large.multiply(x_large).sum()
mu1, mu2 = x_diag.mean(), 2 * square / dim_l - 1
err1 = np.sqrt(2 * (square - x_diag @ x_diag) / N_VEC) / dim_l
err2 = mu_l[2].std(ddof=1) / np.sqrt(N_VEC)
z1, z2 = (mu_l[1].mean() - mu1) / err1, (mu_l[2].mean() - mu2) / err2
assert abs(z1) < 4 and abs(z2) < 5.5           # z2 has only N_VEC-1 freedoms
g_vec = density(damp[:, None] * mu_l, w_grid, top)
g_large = g_vec.mean(axis=1)
var_law = 2 * kappa * g_large / (dim_l * width(w_grid))
var_ratio_l = np.mean(g_vec.var(axis=1, ddof=1) / var_law)
assert abs(var_ratio_l - 1) < 0.3              # eight vectors, smooth-g law
rel_law = np.sqrt(np.mean(var_law / g_large**2) / N_VEC)
f_large = cumulative(damp * mu_l.mean(axis=1), fine, top)
size_gap = np.sum(np.abs(f_large - stairs)) * top / 3000
assert size_gap < 0.015 * top

# ---------------------------------------------------------- heat capacity
per_gram = 9 * const.k / ((MASS_SI + 2 * MASS_O) * AMU * 1000)
coef = cos_mid.T @ heat_factor(top * np.cos(mid / 2)) / 4000
c_exact = per_gram * heat_factor(levels).mean()
c_plain = per_gram * coef @ mu_exact
c_damped = per_gram * coef @ (damp * mu_exact)
assert abs(c_plain / c_exact - 1) < 1e-8
assert abs(c_damped - c_exact) > abs(c_plain - c_exact)
c_vec = per_gram * coef @ mu_l
c_large, c_err = c_vec.mean(), c_vec.std(ddof=1) / np.sqrt(N_VEC)

# ---------------------------------------------------------- neglected effects
Z_SI, Z_O, EPS_INF = 3.4, -1.7, 2.1            # rough typical values
EXPANSION, BULK = 5e-7, 37e9                   # rough: 1/K (linear), Pa
formula_density = 8 / (large.lattice * 1e-9)**3
polar = np.sqrt(formula_density * const.e**2
                * (Z_SI**2 / MASS_SI + 2 * Z_O**2 / MASS_O)
                / (AMU * const.epsilon_0 * EPS_INF)) / WAVENUMBER
high = levels > 900
w_high = levels[high].mean()
shifted = np.where(high, np.sqrt(levels**2 + polar**2), levels)
c_polar = per_gram * heat_factor(shifted).mean() - c_exact
c_stiff = per_gram * heat_factor(levels * np.sqrt(1.1)).mean() - c_exact
rho = formula_density * (MASS_SI + 2 * MASS_O) * AMU
cp_minus_cv = 9 * EXPANSION**2 * BULK * TEMPERATURE / rho / 1000
spectra = [np.sqrt(np.maximum(eigvalsh(Network(2, a, 3).matrix().toarray()), 0))
           for a in (ANGLE - 10, ANGLE + 10)]
angle_shift = np.mean(np.abs(spectra[1] - spectra[0]))
c_angle = per_gram * (heat_factor(spectra[1]).mean()
                      - heat_factor(spectra[0]).mean())

# ---------------------------------------------------------------- report
bridge = np.degrees(np.arccos(np.clip(large.rest[1][large.n_tetra:], -1, 1)))
tetra = np.degrees(np.arccos(np.clip(large.rest[1][:large.n_tetra], -1, 1)))
print(f"Si-O {BOND} nm, target Si-O-Si {ANGLE:.0f} deg")
print(f"K stretch, O-Si-O, Si-O-Si: {K_STRETCH:.0f} {K_TETRA:.0f} {K_BRIDGE:.0f} N/m")
print(f"cubic cell {large.lattice:.4f} nm, density {rho/1000:.3f} g/cm3")
print(f"partly relaxed Si-O-Si mean, spread: {bridge.mean():.1f} {bridge.std():.1f} deg")
print(f"partly relaxed O-Si-O mean, spread: {tetra.mean():.1f} {tetra.std():.1f} deg")
print(f"atoms small, large: {small.n_atoms} {large.n_atoms}")
print(f"degrees of freedom small, large: {dim_s} {dim_l}")
print(f"large matrix: dense {8*dim_l**2/1e9:.1f} GB, nonzeros {d_large.nnz}")
print(f"top level large, small: {np.sqrt(lam_top):.1f} {levels[-1]:.1f} cm^-1")
print(f"bound W used {top:.1f}, row-sum bound {row_bound:.1f} cm^-1")
print(f"moments N {N_MOM}, vectors R {N_VEC}, small-test vectors {N_TEST}")
print(f"kernel kappa {kappa:.4f}, full width at half maximum {fwhm:.3f} sigma")
print("width measured/law at 100,450,800 cm^-1:",
      " ".join(f"{r:.4f}" for r in width_ratio))
print("width law at 100,450,800 cm^-1:",
      " ".join(f"{width(w):.2f}" for w in (100., 450., 800.)), "cm^-1")
print(f"lowest undamped density on coarse grid, small: {raw_min*1e3:.3f} 1e-3 cm")
print(f"lowest damped density on coarse grid, small: {g_exact_all.min()*1e3:.2e} 1e-3 cm")
for n_mom, distance, mean_width in smoothing:
    print(f"N={n_mom}: spectrum distance {distance:.3f}, mean width {mean_width:.3f} cm^-1")
print(f"small: variance measured/exact formula {var_ratio_s:.3f}")
print(f"small: rms deviation of mean / standard error {z_rms:.3f}")
print(f"large: moment 1 exact {mu1:.6f}, sampled {mu_l[1].mean():.6f}, z {z1:.2f}")
print(f"large: moment 2 exact {mu2:.6f}, sampled {mu_l[2].mean():.6f}, z {z2:.2f}")
print(f"large: variance measured/short law {var_ratio_l:.3f}")
print(f"large: rms relative sampling error by law {100*rel_law:.2f} %")
print(f"same R, small network: error larger by {np.sqrt(dim_l/dim_s):.2f}")
print(f"large-small spectrum distance {size_gap:.2f} cm^-1")
print("w (cm^-1): g large, standard error, g small exact (1e-3 cm)")
w_table = np.array([50., 100., 200., 300., 400., 500., 600., 700., 800., 1000., 1050., 1100.])
w_table = w_table[w_table < top - 5]
table = density(damp[:, None] * mu_l, w_table, top) * 1e3
table_s = density(damp * mu_exact, w_table, top) * 1e3
for w, row, ref in zip(w_table, table, table_s):
    print(f"{w:6.0f}: {row.mean():.4f} {row.std(ddof=1)/np.sqrt(N_VEC):.4f} {ref:.4f}")
print(f"heat capacity {TEMPERATURE:.0f} K large: {c_large:.5f} +- {c_err:.5f} J/(g K)")
print(f"small exact {c_exact:.5f} J/(g K), damping bias {c_damped-c_exact:.2e}")
print(f"rough charges Si, O: {Z_SI} {Z_O} e; eps_inf {EPS_INF}")
print(f"modes above 900 cm^-1: fraction {high.mean():.4f}, mean {w_high:.1f} cm^-1")
print(f"polar strength {polar:.0f}, by rough estimate raises a mode at that mean to {np.hypot(w_high, polar):.0f} cm^-1")
print(f"heat capacity change, all high modes raised: {c_polar:.4f} J/(g K)")
print(f"frozen stress, softest modes left out: rms shift of {len(stress_shift)} modes {stress_rms:.1f} cm^-1")
print(f"force constants +10 %: heat capacity {c_stiff:.4f} J/(g K)")
print(f"angle 137 to 157 deg: mean |shift| {angle_shift:.1f} cm^-1, heat {c_angle:.4f} J/(g K)")
print(f"Cp-Cv {cp_minus_cv:.1e} J/(g K) (rough 5e-7 /K, 37 GPa)")
print(f"lowest mode small {levels[3]:.1f}, scaled to large box {levels[3]*3/8:.1f} cm^-1")
print("OK")
```

It prints:

```
Si-O 0.161 nm, target Si-O-Si 147 deg
K stretch, O-Si-O, Si-O-Si: 450 40 10 N/m
cubic cell 0.7130 nm, density 2.202 g/cm3
partly relaxed Si-O-Si mean, spread: 149.6 7.4 deg
partly relaxed O-Si-O mean, spread: 109.5 0.7 deg
atoms small, large: 648 12288
degrees of freedom small, large: 1944 36864
large matrix: dense 10.9 GB, nonzeros 995328
top level large, small: 1160.7 1155.6 cm^-1
bound W used 1172.3, row-sum bound 1489.3 cm^-1
moments N 400, vectors R 8, small-test vectors 100
kernel kappa 0.2933, full width at half maximum 2.378 sigma
width measured/law at 100,450,800 cm^-1: 0.9967 0.9990 0.9996
width law at 100,450,800 cm^-1: 4.58 4.24 3.36 cm^-1
lowest undamped density on coarse grid, small: -0.226 1e-3 cm
lowest damped density on coarse grid, small: 5.20e-06 1e-3 cm
N=100: spectrum distance 2.191, mean width 14.385 cm^-1
N=200: spectrum distance 0.863, mean width 7.228 cm^-1
N=400: spectrum distance 0.349, mean width 3.623 cm^-1
small: variance measured/exact formula 1.007
small: rms deviation of mean / standard error 1.081
large: moment 1 exact -0.382096, sampled -0.381282, z 0.47
large: moment 2 exact 0.173693, sampled 0.173400, z -0.17
large: variance measured/short law 1.011
large: rms relative sampling error by law 2.89 %
same R, small network: error larger by 4.35
large-small spectrum distance 2.84 cm^-1
w (cm^-1): g large, standard error, g small exact (1e-3 cm)
    50: 1.0218 0.0123 0.9260
   100: 1.0399 0.0146 1.1825
   200: 1.0759 0.0156 1.2023
   300: 1.1539 0.0230 1.2531
   400: 1.2670 0.0147 1.4453
   500: 0.7513 0.0217 0.5675
   600: 0.4186 0.0181 0.0032
   700: 0.2106 0.0145 0.2256
   800: 0.0445 0.0042 0.0012
  1000: 0.4365 0.0122 0.5638
  1050: 0.9108 0.0261 0.1679
  1100: 1.2568 0.0350 2.6188
heat capacity 300 K large: 0.75061 +- 0.00073 J/(g K)
small exact 0.75068 J/(g K), damping bias -8.08e-06
rough charges Si, O: 3.4 -1.7 e; eps_inf 2.1
modes above 900 cm^-1: fraction 0.2222, mean 1099.9 cm^-1
polar strength 632, by rough estimate raises a mode at that mean to 1269 cm^-1
heat capacity change, all high modes raised: -0.0166 J/(g K)
frozen stress, softest modes left out: rms shift of 21 modes 1.1 cm^-1
force constants +10 %: heat capacity -0.0235 J/(g K)
angle 137 to 157 deg: mean |shift| 24.8 cm^-1, heat 0.0146 J/(g K)
Cp-Cv 1.1e-05 J/(g K) (rough 5e-7 /K, 37 GPa)
lowest mode small 22.0, scaled to large box 8.3 cm^-1
OK
```
